**Valley polarization from spin-conserving tunnelling into a spin-valley-locked monolayer**

The program tests $V=P\cos\theta$, where $V$ is the normalized difference of the hole injection rates into $K$ and $K'$, $P$ is the tunnelling spin polarization and $\theta$ is the angle of the majority spin from the layer normal. It diagonalizes a lattice monolayer and couples it through a random real barrier to a disordered spinor ferromagnet. $P$ is obtained separately from two collinear orbital problems and one valley; the largest deviation over five angles is $1.2\times10^{-15}$. Further assertions cover a tilted locking axis, the loss of valley polarization without spin splitting, the $\sin\theta$ law of the intervalley coherence, and golden-rule rates against explicit time evolution. With orbital flux in the ferromagnet the polarization at $90^\circ$ is $-0.0493$ instead of zero, which shows that the flux-free condition matters. The device part asserts the film tilt, the steady state of the valley rate equations and the two-band window formula. For rough Permalloy / hBN / WSe$_2$ values at 77 K and 0.50 T it prints an injected polarization of 0.200 and a steady one of 0.182. It also sizes Zeeman splitting, spin admixture, the lower spin-split band, hole occupation and tunnel broadening.

## Verification by program

```python
"""
Result under test: holes injected by spin-conserving tunnelling from a
ferromagnet into a spin-valley-locked monolayer have valley polarization
    V = (g_K - g_K') / (g_K + g_K') = P cos(theta).
g_K, g_K' : hole injection rates into the two valleys
theta     : angle between majority-spin direction m and the layer normal z
P         : (G_maj - G_min)/(G_maj + G_min), tunnelling spin polarization
The lattice tests use dimensionless model energies; the device example uses
eV, K, T, ps and A/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import expit

rng = np.random.default_rng(7)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
I2 = np.eye(2)


def direction(theta, phi=0.0):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def spin_along(axis):
    return np.einsum('i,ijk->jk', axis, PAULI)


# ---------- lattice monolayer: triangular lattice, valence tops at K, K' -----
N = 12
HOP, SOC, POCKET = 1.0, 0.1, 0.4
roll = np.roll(np.eye(N), 1, axis=0)
shift1, shift2 = np.kron(roll, np.eye(N)), np.kron(np.eye(N), roll)
shifts = [shift1, shift2, (shift1 @ shift2).T]
n1, n2 = [a.ravel() for a in np.meshgrid(range(N), range(N), indexing='ij')]
k1, k2 = 2 * np.pi * n1 / N, 2 * np.pi * n2 / N
cos_sum = np.cos(k1) + np.cos(k2) + np.cos(k1 + k2)
sin_sum = np.sin(k1) + np.sin(k2) - np.sin(k1 + k2)
waves = np.exp(1j * (np.outer(n1, k1) + np.outer(n2, k2))) / N
valley_projector = {
    +1: waves[:, sin_sum > 1e-9] @ waves[:, sin_sum > 1e-9].conj().T,
    -1: waves[:, sin_sum < -1e-9] @ waves[:, sin_sum < -1e-9].conj().T}


def pocket_operators(soc, axis):
    """Diagonalize the layer; return valley-resolved band-top operators."""
    hop = -HOP * sum(s + s.T for s in shifts)
    odd = 1j * soc * sum(s - s.T for s in shifts)
    energy, vec = np.linalg.eigh(np.kron(hop, I2) + np.kron(odd, spin_along(axis)))
    top = vec[:, energy > energy[-1] - POCKET]
    proj = top @ top.conj().T
    ops = {t: proj @ np.kron(valley_projector[t], I2) @ proj for t in (1, -1)}
    return ops, top.shape[1]


# ---------- disordered ferromagnet and rough, spin-independent barrier -------
M, E_TUNNEL, ETA = 60, -1.0, 0.1
raw = rng.normal(size=(M, M))
h_real = (raw + raw.T) / np.sqrt(2 * M)
raw = rng.normal(size=(M, M))
h_flux = h_real + 0.5j * (raw - raw.T) / np.sqrt(2 * M)
exchange = np.diag(rng.uniform(0.5, 1.2, M))
barrier = rng.normal(size=(M, N * N))


def tunnel_operator(m, h_orbital):
    """T^dagger A(E) T from the resolvent of the full spinor ferromagnet."""
    ham = np.kron(h_orbital, I2) - np.kron(exchange, spin_along(m))
    green = np.linalg.inv((E_TUNNEL + 1j * ETA) * np.eye(2 * M) - ham)
    spectral = 1j * (green - green.conj().T)
    t_full = np.kron(barrier, I2)
    return t_full.T @ spectral @ t_full


def polarization(ops, tunnel):
    plus, minus = [np.trace(ops[t] @ tunnel).real for t in (1, -1)]
    return (plus - minus) / (plus + minus)


# P from two separate collinear orbital problems, K pocket only
layer_energy = -2 * HOP * cos_sum + 2 * SOC * sin_sum
k_pocket = waves[:, (sin_sum > 0) & (layer_energy > layer_energy.max() - POCKET)]


def collinear_strength(sign):
    level, orbital = np.linalg.eigh(h_real - sign * exchange)
    weight = np.sum(np.abs(orbital.T @ barrier @ k_pocket) ** 2, axis=1)
    return np.sum(weight * 2 * ETA / ((E_TUNNEL - level) ** 2 + ETA ** 2))


g_maj, g_min = collinear_strength(+1), collinear_strength(-1)
P_lattice = (g_maj - g_min) / (g_maj + g_min)
assert abs(P_lattice) > 0.05

z_axis = direction(0.0)
ops_locked, n_states = pocket_operators(SOC, z_axis)
assert n_states == 2 * k_pocket.shape[1]
sz_full = np.kron(np.eye(N * N), PAULI[2])
for t in (1, -1):
    mean_spin = np.trace(ops_locked[t] @ sz_full).real / np.trace(ops_locked[t]).real
    assert abs(mean_spin - t) < 1e-9

print("Lattice test (dimensionless model)")
print(f"  band-top states in both pockets: {n_states}")
print(f"  P from collinear orbital spectra: {P_lattice:.6f}")
worst = 0.0
for degrees, phi in ((0, 0.0), (35, 0.7), (60, 2.1), (90, 1.0), (130, -0.4)):
    theta = np.radians(degrees)
    found = polarization(ops_locked, tunnel_operator(direction(theta, phi), h_real))
    worst = max(worst, abs(found - P_lattice * np.cos(theta)))
    print(f"  theta {degrees:3d} deg: V from spinor rates {found:+.6f}")
assert worst < 1e-9
print(f"  largest deviation from P cos(theta): {worst:.1e}")

# tilted locking axis, absent locking, and orbital flux in the ferromagnet
m_test, tilted = direction(0.9, 0.5), direction(0.4, -1.1)
ops_tilted, _ = pocket_operators(SOC, tilted)
v_tilted = polarization(ops_tilted, tunnel_operator(m_test, h_real))
assert abs(v_tilted - P_lattice * (m_test @ tilted)) < 1e-9
ops_free, n_free = pocket_operators(0.0, z_axis)
v_free = polarization(ops_free, tunnel_operator(z_axis, h_real))
assert n_free == 2 * n_states and abs(v_free) < 1e-9
v_flux = polarization(ops_locked, tunnel_operator(direction(np.pi / 2), h_flux))
assert abs(v_flux) > 1e-4
print(f"  tilted locking axis: V = {v_tilted:+.6f}, m.n = {m_test @ tilted:.6f}")
print(f"  no spin splitting, theta 0: |V| = {abs(v_free):.1e}")
print(f"  orbital flux in ferromagnet, theta 90 deg: V = {v_flux:+.4f}")

# K-K' coherence follows sin(theta)
top_k = waves[:, np.argmax(layer_energy)]
state_k = np.kron(top_k, [1, 0])
state_kp = np.kron(top_k.conj(), [0, 1])


def coherence(theta):
    return abs(state_k.conj() @ tunnel_operator(direction(theta), h_real) @ state_kp)


coherence_ratio = coherence(np.radians(30)) / coherence(np.pi / 2)
assert abs(coherence_ratio - np.sin(np.radians(30))) < 1e-9
print(f"  coherence at 30 deg / at 90 deg: {coherence_ratio:.6f}")

# ---------- golden rule against explicit time evolution ----------------------
theta_t = np.radians(60)
counts = (600, 200)                     # majority, minority levels in [-1, 1]
coupling = np.sqrt(0.004 / (2 * np.pi * counts[0] / 2))
_, spinors = np.linalg.eigh(spin_along(direction(theta_t)))
fm_spinors = (spinors[:, 1], spinors[:, 0])


def decay_rate(layer_spin):
    levels = [-1 + (np.arange(c) + 0.5) * 2 / c for c in counts]
    links = [np.full(c, coupling * np.vdot(s, layer_spin))
             for c, s in zip(counts, fm_spinors)]
    ham = np.diag(np.concatenate([[0.0], *levels])).astype(complex)
    ham[1:, 0] = np.concatenate(links)
    ham[0, 1:] = ham[1:, 0].conj()
    energy, vec = np.linalg.eigh(ham)
    survive = [abs(np.sum(np.abs(vec[0]) ** 2 * np.exp(-1j * energy * t))) ** 2
               for t in (20.0, 200.0)]
    return np.log(survive[0] / survive[1]) / 180.0


rates = [decay_rate(np.array(s, dtype=complex)) for s in ((1, 0), (0, 1))]
golden = [sum(2 * np.pi * coupling ** 2 * c / 2 * abs(np.vdot(s, spin)) ** 2
              for c, s in zip(counts, fm_spinors)) for spin in ((1, 0), (0, 1))]
# finite bandwidth changes the rates by a fraction of order rate/bandwidth
assert np.allclose(rates, golden, rtol=0.01)
P_time = (counts[0] - counts[1]) / sum(counts)
v_time = (rates[0] - rates[1]) / sum(rates)
assert abs(v_time - P_time * np.cos(theta_t)) < 5e-3
print("Time-evolution test (dimensionless), theta 60 deg")
print(f"  P = {P_time:.3f}, V from decay = {v_time:.4f}, "
      f"P cos(theta) = {P_time * np.cos(theta_t):.4f}")

# ---------- device example: rough values, Permalloy / hBN / WSe2 -------------
P, temperature, splitting, window = 0.40, 77.0, 0.45, 0.10
t_res, t_val, b_sat, field = 50.0, 500.0, 1.0, 0.50
current, mass, moment = 1.0, 0.40, 6.0
kT = const.k * temperature / const.e
print("Device example (rough typical inputs)")
print(f"  P = {P:.2f}, T = {temperature:.0f} K, kT = {1e3 * kT:.2f} meV")
print(f"  spin splitting {splitting:.2f} eV, window {window:.2f} eV")
print(f"  residence {t_res:.0f} ps, valley relaxation {t_val:.0f} ps")
print(f"  saturation field {b_sat:.2f} T, current density {current:.1f} A/cm2")
print(f"  hole mass {mass:.2f} m_e, hole moment {moment:.1f} Bohr magnetons")


def film_cosine(b):
    return float(np.clip(b / b_sat, -1, 1))


def steady_formula(b):
    return P * film_cosine(b) / (1 + t_res / t_val)


for b in (0.0, 0.25, 0.50, 0.75, 1.0):
    if 0 < b < b_sat:
        best = minimize_scalar(lambda a: -b * np.cos(a) + b_sat * np.cos(a) ** 2 / 2,
                               bounds=(0, np.pi / 2), method='bounded')
        assert abs(np.cos(best.x) - film_cosine(b)) < 1e-4
    angle = np.degrees(np.arccos(film_cosine(b)))
    print(f"  B {b:.2f} T: theta {angle:5.1f} deg, injected V "
          f"{P * film_cosine(b):.3f}, steady V {steady_formula(b):.3f}")

v_inj = P * film_cosine(field)


def kinetics(_, p):
    flip = (p[0] - p[1]) / (2 * t_val)
    return [(1 + v_inj) / 2 - p[0] / t_res - flip,
            (1 - v_inj) / 2 - p[1] / t_res + flip]


late = solve_ivp(kinetics, (0, 30 * t_res), [0, 0], rtol=1e-9, atol=1e-10).y[:, -1]
assert abs((late[0] - late[1]) / late.sum() - steady_formula(field)) < 1e-6


# thermal window integrals and the lower spin-split band
def window_integral(depth):
    return kT * np.logaddexp(0, depth / kT)


def window_quadrature(depth):
    end = max(depth, 0) + 40 * kT
    points = [depth] if depth > 0 else None
    return quad(lambda e: expit((depth - e) / kT), 0, end, points=points,
                epsabs=1e-14, limit=200)[0]


print(f"Neglected effects at B = {field:.2f} T")
for w in (window, 0.60):
    upper, lower = window_quadrature(w), window_quadrature(w - splitting)
    k_rate = upper * (1 + v_inj) / 2 + lower * (1 - v_inj) / 2
    kp_rate = upper * (1 - v_inj) / 2 + lower * (1 + v_inj) / 2
    ratio = window_integral(w - splitting) / window_integral(w)
    v_two = v_inj * (1 - ratio) / (1 + ratio)
    assert abs((k_rate - kp_rate) / (k_rate + kp_rate) - v_two) < 1e-7
    print(f"  window {w:.2f} eV: lower/upper band rate {ratio:.2e}, V {v_two:.4f}")

# valley Zeeman splitting: injection window and thermal relaxation
zeeman = 2 * moment * const.physical_constants['Bohr magneton in eV/T'][0] * field


def steady_with_zeeman(delta):
    source = np.array([(1 + v_inj) / 2 * window_integral(window + delta / 2),
                       (1 - v_inj) / 2 * window_integral(window - delta / 2)])
    to_plus = expit(delta / kT) / t_val
    to_minus = expit(-delta / kT) / t_val
    matrix = np.array([[1 / t_res + to_minus, -to_plus],
                       [-to_minus, 1 / t_res + to_plus]])
    p = np.linalg.solve(matrix, source)
    return (source[0] - source[1]) / source.sum(), (p[0] - p[1]) / p.sum()


assert abs(steady_with_zeeman(0.0)[1] - steady_formula(field)) < 1e-12
shifted = np.array([steady_with_zeeman(s * zeeman) for s in (1, -1)])
shift_inj = np.max(np.abs(shifted[:, 0] - v_inj))
shift_steady = np.max(np.abs(shifted[:, 1] - steady_formula(field)))
print(f"  valley Zeeman splitting {1e3 * zeeman:.3f} meV")
print(f"  its shift of V: injected {shift_inj:.4f}, steady {shift_steady:.4f}")

# opposite-spin admixture: rough coupling 0.2 eV to an orbital 2.5 eV away
mix, gap = 0.20, 2.5
_, mixed = np.linalg.eigh(np.array([[0, mix], [mix, -gap]]))
admixture = mixed[1, 1] ** 2
print(f"  spin mixing {mix:.2f} eV over {gap:.1f} eV: opposite-spin weight "
      f"{admixture:.4f}")
print(f"  V with this weight, equal tunnelling: {v_inj * (1 - 2 * admixture):.4f}")

# hole occupation and tunnel broadening
dos = mass * const.m_e / (2 * np.pi * const.hbar ** 2) * const.e * 1e-4
holes = current * t_res * 1e-12 / const.e
fill = holes * (1 + steady_formula(field)) / 2 / (dos * kT)
edge = -np.expm1(-fill)
mu_over_kT = np.log(np.expm1(fill))
fill_check = quad(lambda x: expit(mu_over_kT - x), 0, 50, epsabs=1e-13)[0]
assert abs(fill_check / fill - 1) < 1e-6
broadening = const.hbar / const.e * current / (const.e * 2 * dos * window)
assert edge < 0.01 and broadening < 1e-3 * kT
print(f"  density of states per valley {dos:.2e} /(eV cm2)")
print(f"  hole density {holes:.2e} /cm2, band-edge occupation {edge:.1e}")
print(f"  tunnel broadening {broadening:.1e} eV")
print("all assertions hold")
```

Printed output:

```
Lattice test (dimensionless model)
  band-top states in both pockets: 14
  P from collinear orbital spectra: 0.360934
  theta   0 deg: V from spinor rates +0.360934
  theta  35 deg: V from spinor rates +0.295660
  theta  60 deg: V from spinor rates +0.180467
  theta  90 deg: V from spinor rates +0.000000
  theta 130 deg: V from spinor rates -0.232004
  largest deviation from P cos(theta): 1.2e-15
  tilted locking axis: V = +0.203435, m.n = 0.563634
  no spin splitting, theta 0: |V| = 6.0e-17
  orbital flux in ferromagnet, theta 90 deg: V = -0.0493
  coherence at 30 deg / at 90 deg: 0.500000
Time-evolution test (dimensionless), theta 60 deg
  P = 0.500, V from decay = 0.2502, P cos(theta) = 0.2500
Device example (rough typical inputs)
  P = 0.40, T = 77 K, kT = 6.64 meV
  spin splitting 0.45 eV, window 0.10 eV
  residence 50 ps, valley relaxation 500 ps
  saturation field 1.00 T, current density 1.0 A/cm2
  hole mass 0.40 m_e, hole moment 6.0 Bohr magnetons
  B 0.00 T: theta  90.0 deg, injected V 0.000, steady V 0.000
  B 0.25 T: theta  75.5 deg, injected V 0.100, steady V 0.091
  B 0.50 T: theta  60.0 deg, injected V 0.200, steady V 0.182
  B 0.75 T: theta  41.4 deg, injected V 0.300, steady V 0.273
  B 1.00 T: theta   0.0 deg, injected V 0.400, steady V 0.364
Neglected effects at B = 0.50 T
  window 0.10 eV: lower/upper band rate 8.20e-25, V 0.2000
  window 0.60 eV: lower/upper band rate 2.50e-01, V 0.1200
  valley Zeeman splitting 0.347 meV
  its shift of V: injected 0.0017, steady 0.0039
  spin mixing 0.20 eV over 2.5 eV: opposite-spin weight 0.0063
  V with this weight, equal tunnelling: 0.1975
  density of states per valley 8.35e+13 /(eV cm2)
  hole density 3.12e+08 /cm2, band-edge occupation 3.3e-04
  tunnel broadening 2.5e-10 eV
all assertions hold
```
